**Tilted anisotropic coating: wide-film and insulated-column limits**

For a conductivity tensor \(K\) with principal values 2 and 0.5 W/(m K) tilted by 45° from the face normal \(z\), the effective normal conductivity is \(K_{zz}=1.25\) W/(m K) for wide isothermal faces and \(\det K/K_{xx}=0.8\) W/(m K) for narrow columns with insulated sides. The program solves the full rectangular boundary problem with bilinear finite elements and asserts that both bulk limits and the interior fields agree with the formulas. It asserts that the computed conductivity lies between closed lower and upper bounds at five width-to-height ratios, and it checks the bound formulas by quadrature of their trial fields. It also asserts that the vertical and lateral conductivities of one rectangle multiply to \(\det K\) at a 30° tilt, and that at 45° inverse width-to-height ratios obey the corresponding product law. A periodic-column calculation tests the formula \(K_{zz}-K_{xz}^2/(K_{xx}+hW)\), where \(h\) is the gap conductance per area and \(W\) the column width. For the example's 10 µm columns, all tilted the same way and separated by 1 µm gaps, this formula gives the conductivity away from the faces: about 0.97 W/(m K) with gas at 2 MPa in the gaps, and at most about 0.81 W/(m K) with evacuated gaps, since the radiation across the gap is an upper estimate. The remaining printed estimates size gap area, radiation in the ceramic, temperature dependence and the phonon mean free path from rough inputs.

## Check in Python

```python
"""
Result under test: a coating with conductivity tensor K (principal values
k1, k2, tilted by theta from the face normal z) has the effective normal
conductivity
    Kzz                     for wide isothermal faces,
    det(K)/Kxx              for narrow columns with insulated sides,
that is 1.25 and 0.8 W/(m K) for k1 = 2, k2 = 0.5, theta = 45 degrees.
Symbols: width (x) and height (z) of the rectangle; k_eff = mean normal flux
times height / temperature difference; leak = conductance per area of the
gap between neighbouring columns.
The full boundary problem is solved with bilinear finite elements on a mesh
refined towards the edges, and compared with closed formulas and bounds.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import csr_matrix, kron
from scipy.sparse.linalg import spsolve


def tilted_tensor(k1, k2, theta):
    """Tensor in (x, z) order; the k1 axis makes the angle theta with z."""
    axis1 = np.array([np.sin(theta), np.cos(theta)])
    axis2 = np.array([np.cos(theta), -np.sin(theta)])
    return k1 * np.outer(axis1, axis1) + k2 * np.outer(axis2, axis2)


def line_matrices(nodes):
    """Stiffness, mass and mixed (derivative of row function) matrices."""
    h = np.diff(nodes)
    i = np.arange(len(h))
    rows = np.concatenate([i, i, i + 1, i + 1])
    cols = np.concatenate([i, i + 1, i, i + 1])
    one = np.ones_like(h)
    shape = (len(nodes), len(nodes))

    def build(a, b, c, d):
        return csr_matrix((np.concatenate([a, b, c, d]), (rows, cols)),
                          shape=shape)
    return (build(1 / h, -1 / h, -1 / h, 1 / h),
            build(h / 3, h / 6, h / 6, h / 3),
            build(-one / 2, -one / 2, one / 2, one / 2))


def solve_field(K, width, height, leak=0.0):
    """k_eff and temperature for isothermal faces T=0 (z=0), T=1 (z=height).
    leak > 0 joins the two sides as in a periodic row of columns."""
    ratio = width / height
    nx, nz = (240, 60) if ratio > 2 else (60, 240) if ratio < 0.5 else (120, 120)
    x = width * np.sin(0.5 * np.pi * np.arange(nx + 1) / nx) ** 2
    z = height * np.sin(0.5 * np.pi * np.arange(nz + 1) / nz) ** 2
    Sx, Mx, Cx = line_matrices(x)
    Sz, Mz, Cz = line_matrices(z)
    A = (K[0, 0] * kron(Sx, Mz) + K[1, 1] * kron(Mx, Sz)
         + K[0, 1] * (kron(Cx, Cz.T) + kron(Cx.T, Cz)))
    if leak > 0:
        pair = csr_matrix(([1.0, 1.0, -1.0, -1.0],
                           ([0, nx, 0, nx], [0, nx, nx, 0])),
                          shape=(nx + 1, nx + 1))
        A = A + leak * kron(pair, Mz)
    A = csr_matrix(A)
    T = np.zeros((nx + 1, nz + 1))
    T[:, -1] = 1.0
    inside = np.zeros_like(T, dtype=bool)
    inside[:, 1:-1] = True
    free = np.flatnonzero(inside.ravel())
    t = T.ravel()
    load = -(A @ t)[free]
    t[free] = spsolve(A[free][:, free].tocsc(), load)
    k_eff = float(t @ (A @ t)) * height / width
    return k_eff, t.reshape(T.shape), x, z


def closed_bounds(K, width, height):
    """Lower and upper bound on k_eff from trial flux and trial temperature."""
    Kxx, Kzz, Kxz = K[0, 0], K[1, 1], K[0, 1]
    D = np.linalg.det(K)
    ell = height * np.sqrt(Kxx / (12 * Kzz))
    m = width * np.sqrt(Kzz / (12 * Kxx))
    resist = (1 / Kzz + Kxz**2 / (Kzz * D) * (2 * ell / width)
              * np.tanh(width / (2 * ell)))
    upper = (D / Kxx + Kxz**2 / Kxx * (2 * m / height)
             * np.tanh(height / (2 * m)))
    return 1 / resist, upper


def trial_quadrature(K, width, height):
    """The same bounds by direct quadrature of the trial fields."""
    g, w = np.polynomial.legendre.leggauss(50)
    X, Z = np.meshgrid(0.5 * width * (g + 1), 0.5 * height * (g + 1),
                       indexing="ij")
    weight = np.outer(w, w) / 4

    def cutoff(s, length, scale):
        c = np.cosh(length / (2 * scale))
        u = (s - length / 2) / scale
        return 1 - np.cosh(u) / c, -np.sinh(u) / (scale * c)
    m = width * np.sqrt(K[1, 1] / (12 * K[0, 0]))
    chi, slope = cutoff(Z, height, m)
    s = -K[0, 1] / K[0, 0]
    grad = np.array([s * chi, 1 + s * (X - width / 2) * slope])
    upper = np.sum(weight * np.einsum("iab,ij,jab->ab", grad, K, grad))
    ell = height * np.sqrt(K[0, 0] / (12 * K[1, 1]))
    chi, slope = cutoff(X, width, ell)
    s = K[0, 1] / K[1, 1]
    flux = np.array([s * chi, 1 - s * slope * (Z - height / 2)])
    rho = np.linalg.inv(K)
    resist = np.sum(weight * np.einsum("iab,ij,jab->ab", flux, rho, flux))
    return 1 / resist, upper


# Principal values in W/(m K)
k1, k2, theta = 2.0, 0.5, np.pi / 4
K = tilted_tensor(k1, k2, theta)
Kxx, Kzz, Kxz = K[0, 0], K[1, 1], K[0, 1]
D = np.linalg.det(K)
k_wide = Kzz
k_narrow = 1 / np.linalg.inv(K)[1, 1]
assert abs(k_wide - 1.25) < 1e-12 and abs(k_narrow - 0.8) < 1e-12

# Bulk values from the full field: differences between two sizes remove the
# constant contribution of the edges.
kw10, _, _, _ = solve_field(K, 10.0, 1.0)
kw20, Tw, xw, zw = solve_field(K, 20.0, 1.0)
bulk_wide = (20 * kw20 - 10 * kw10) / 10
kn10, _, _, _ = solve_field(K, 1.0, 10.0)
kn20, Tn, xn, zn = solve_field(K, 1.0, 20.0)
bulk_narrow = 10 / (20 / kn20 - 10 / kn10)
assert abs(bulk_wide - k_wide) < 1e-3
assert abs(bulk_narrow - k_narrow) < 1e-3


def centre_gradient(T, x, z):
    i, j = len(x) // 2, len(z) // 2
    return np.array([(T[i + 1, j] - T[i - 1, j]) / (x[i + 1] - x[i - 1]),
                     (T[i, j + 1] - T[i, j - 1]) / (z[j + 1] - z[j - 1])])


# Interior fields: lateral flux in the wide film, lateral gradient in a column
flux_wide = -K @ centre_gradient(Tw, xw, zw)
grad_narrow = centre_gradient(Tn, xn, zn)
flux_ratio = flux_wide[0] / flux_wide[1]
grad_ratio = grad_narrow[0] / grad_narrow[1]
assert abs(flux_ratio - Kxz / Kzz) < 1e-3
assert abs(grad_ratio + Kxz / Kxx) < 1e-3

# Closed bounds against quadrature, and product law, at a general tilt
K30 = tilted_tensor(k1, k2, np.pi / 6)
assert np.allclose(closed_bounds(K30, 1.7, 1.0),
                   trial_quadrature(K30, 1.7, 1.0), rtol=1e-9)
k_vertical = solve_field(K30, 1.7, 1.0)[0]
k_lateral = solve_field(K30[::-1, ::-1], 1.0, 1.7)[0]
low30, up30 = closed_bounds(K30, 1.7, 1.0)
assert low30 < k_vertical < up30
assert abs(k_vertical * k_lateral / np.linalg.det(K30) - 1) < 2e-3

# Width dependence at 45 degrees
table = []
for ratio in (1 / 15, 1 / 5, 1.0, 5.0, 15.0):
    k_num = solve_field(K, ratio, 1.0)[0]
    low, up = closed_bounds(K, ratio, 1.0)
    assert low < k_num < up
    assert k_narrow < k_num < k_wide
    table.append((ratio, low, k_num, up))
products = [table[i][2] * table[4 - i][2] for i in range(5)]
assert max(abs(p / D - 1) for p in products) < 2e-3
assert abs(table[2][2] - np.sqrt(D)) < 1e-3

# Worked example: porous zirconia barrier coating, rough typical inputs
thick, column, gap, part = 150e-6, 10e-6, 1e-6, 20e-3       # m
T_hot, T_cold = 1400.0, 1250.0                              # K
dT, T_mean = T_hot - T_cold, 0.5 * (T_hot + T_cold)
k_gas, pressure, diameter, jump = 0.08, 2e6, 0.37e-9, 1.7
n_refr, extinction = 2.2, 3e4                               # -, 1/m
heat_cap, sound = 3e6, 4e3                                  # J/(m3 K), m/s

free_path = const.k * T_mean / (np.sqrt(2) * np.pi * diameter**2 * pressure)
h_gas = k_gas / (gap + 2 * jump * free_path)
h_rad = 4 * n_refr**2 * const.sigma * T_mean**3


def leaky_column(h):
    return Kzz - Kxz**2 / (Kxx + h * column)


k_gas_gap = leaky_column(h_gas + h_rad)
k_vacuum_gap = leaky_column(h_rad)
# Gap formula against the field of a periodic row (column width = 1)
scaled_leak = (h_gas + h_rad) * column
kl10 = solve_field(K, 1.0, 10.0, scaled_leak)[0]
kl20 = solve_field(K, 1.0, 20.0, scaled_leak)[0]
bulk_leaky = 10 / (20 / kl20 - 10 / kl10)
assert abs(bulk_leaky - k_gas_gap) < 1e-3

k_face_ins = (column * k_narrow + gap * 0.0) / (column + gap)
k_face_gas = (column * k_gas_gap + gap * k_gas) / (column + gap)
k_photon = 16 * n_refr**2 * const.sigma * T_mean**3 / (3 * extinction)
mean_factor = quad(lambda T: T_mean / T, T_cold, T_hot)[0] / dT
phonon_path = 3 * k1 / (heat_cap * sound)
to_ev = const.angstrom / const.e

print(f"principal conductivities: {k1:.2f}, {k2:.2f} W/(m K)")
print(f"tilt: {np.degrees(theta):.0f} degrees")
print(f"Kxx, Kzz, Kxz: {Kxx:.3f}, {Kzz:.3f}, {Kxz:.3f} W/(m K)")
print(f"det K: {D:.3f} (W/(m K))^2")
print(f"wide limit, formula: {k_wide:.4f} W/(m K)")
print(f"wide limit, field solution: {bulk_wide:.4f} W/(m K)")
print(f"narrow limit, formula: {k_narrow:.4f} W/(m K)")
print(f"narrow limit, field solution: {bulk_narrow:.4f} W/(m K)")
print(f"wide limit converted: {k_wide*to_ev:.3e} eV/(s A K)")
print(f"narrow limit converted: {k_narrow*to_ev:.3e} eV/(s A K)")
print(f"wide centre, qx/qz from field: {flux_ratio:.4f}")
print(f"column centre, dT/dx over dT/dz: {grad_ratio:.4f}")
print("width/height: lower bound, k_eff, upper bound in W/(m K)")
for ratio, low, k_num, up in table:
    print(f"  {ratio:7.4f}: {low:.3f}, {k_num:.3f}, {up:.3f}")
print(f"largest error of product law: {max(abs(p/D-1) for p in products):.1e}")
print(f"30 deg, width/height 1.7, vertical k: {k_vertical:.3f} W/(m K)")
print(f"30 deg, same piece, lateral k: {k_lateral:.3f} W/(m K)")
print(f"coating thickness: {thick*1e6:.0f} um")
print(f"column width, gap: {column*1e6:.0f}, {gap*1e6:.0f} um")
print(f"face temperatures: {T_hot:.0f}, {T_cold:.0f} K")
print(f"flux, wide limit: {k_wide*dT/thick/1e6:.3f} MW/m2")
print(f"flux, insulated columns: {k_narrow*dT/thick/1e6:.3f} MW/m2")
print(f"lateral flux in wide film: {Kxz*dT/thick/1e6:.3f} MW/m2")
print(f"temperature step across column: {Kxz/Kxx*dT/thick*column:.2f} K")
print(f"part width: {part*1e3:.0f} mm")
print(f"lower bound on k_eff of part: "
      f"{closed_bounds(K, part, thick)[0]:.4f} W/(m K)")
print(f"gas conductivity (rough): {k_gas:.2f} W/(m K)")
print(f"gas pressure (rough): {pressure/1e6:.1f} MPa")
print(f"molecule diameter (rough): {diameter*1e9:.2f} nm")
print(f"temperature-jump coefficient (rough): {jump:.1f}")
print(f"gas mean free path: {free_path*1e9:.1f} nm")
print(f"gap conductance, gas: {h_gas:.3e} W/(m2 K)")
print(f"gap conductance, radiation (upper estimate): {h_rad:.3e} W/(m2 K)")
print(f"(gap conductance x width)/Kxx: {scaled_leak/Kxx:.3f}")
print(f"column k away from faces, gas-filled gaps: {k_gas_gap:.3f} W/(m K)")
print(f"same from periodic field: {bulk_leaky:.3f} W/(m K)")
print(f"column k away from faces, evacuated gaps: {k_vacuum_gap:.3f} W/(m K)")
print(f"width where gap leak equals Kxx: {Kxx/(h_gas+h_rad)*1e6:.1f} um")
print(f"face average, insulating gaps: {k_face_ins:.3f} W/(m K)")
print(f"face average, gas-filled gaps: {k_face_gas:.3f} W/(m K)")
print(f"refractive index (rough): {n_refr:.1f}")
print(f"extinction coefficient (rough): {extinction:.0e} 1/m")
print(f"optical thickness of coating: {extinction*thick:.1f}")
print(f"radiative conductivity in ceramic: {k_photon:.3f} W/(m K)")
print(f"1/T law: k at cold, hot face / mid value: "
      f"{T_mean/T_cold:.3f}, {T_mean/T_hot:.3f}")
print(f"1/T law: mean k / mid value: {mean_factor:.4f}")
print(f"heat capacity (rough): {heat_cap:.0e} J/(m3 K)")
print(f"sound speed (rough): {sound:.0f} m/s")
print(f"phonon mean free path (rough): {phonon_path*1e9:.2f} nm")
print("checks complete")
```

Output:

```
principal conductivities: 2.00, 0.50 W/(m K)
tilt: 45 degrees
Kxx, Kzz, Kxz: 1.250, 1.250, 0.750 W/(m K)
det K: 1.000 (W/(m K))^2
wide limit, formula: 1.2500 W/(m K)
wide limit, field solution: 1.2500 W/(m K)
narrow limit, formula: 0.8000 W/(m K)
narrow limit, field solution: 0.8000 W/(m K)
wide limit converted: 7.802e+08 eV/(s A K)
narrow limit converted: 4.993e+08 eV/(s A K)
wide centre, qx/qz from field: 0.6000
column centre, dT/dx over dT/dz: -0.6000
width/height: lower bound, k_eff, upper bound in W/(m K)
   0.0667: 0.801, 0.812, 0.817
   0.2000: 0.811, 0.836, 0.852
   1.0000: 0.958, 1.000, 1.044
   5.0000: 1.174, 1.196, 1.233
  15.0000: 1.224, 1.232, 1.248
largest error of product law: 8.3e-05
30 deg, width/height 1.7, vertical k: 1.503 W/(m K)
30 deg, same piece, lateral k: 0.665 W/(m K)
coating thickness: 150 um
column width, gap: 10, 1 um
face temperatures: 1400, 1250 K
flux, wide limit: 1.250 MW/m2
flux, insulated columns: 0.800 MW/m2
lateral flux in wide film: 0.750 MW/m2
temperature step across column: 6.00 K
part width: 20 mm
lower bound on k_eff of part: 1.2470 W/(m K)
gas conductivity (rough): 0.08 W/(m K)
gas pressure (rough): 2.0 MPa
molecule diameter (rough): 0.37 nm
temperature-jump coefficient (rough): 1.7
gas mean free path: 15.0 nm
gap conductance, gas: 7.611e+04 W/(m2 K)
gap conductance, radiation (upper estimate): 2.554e+03 W/(m2 K)
(gap conductance x width)/Kxx: 0.629
column k away from faces, gas-filled gaps: 0.974 W/(m K)
same from periodic field: 0.974 W/(m K)
column k away from faces, evacuated gaps: 0.809 W/(m K)
width where gap leak equals Kxx: 15.9 um
face average, insulating gaps: 0.727 W/(m K)
face average, gas-filled gaps: 0.893 W/(m K)
refractive index (rough): 2.2
extinction coefficient (rough): 3e+04 1/m
optical thickness of coating: 4.5
radiative conductivity in ceramic: 0.113 W/(m K)
1/T law: k at cold, hot face / mid value: 1.060, 0.946
1/T law: mean k / mid value: 1.0011
heat capacity (rough): 3e+06 J/(m3 K)
sound speed (rough): 4000 m/s
phonon mean free path (rough): 0.50 nm
checks complete
```
